# Neutral coated spheres and the exact conductivity of their assemblage: a numerical check

```python
"""
Result under test: a sphere with core conductivity s1 (radius a) and shell
conductivity s2 (outer radius b), f = (a/b)^3, leaves a uniform outside field
undisturbed only if the host conductivity equals
    s_star = s2 + 3 f s2 (s1 - s2) / (3 s2 + (1 - f)(s1 - s2)),
and a body filled by scaled copies has the effective conductivity s_star.
If a volume fraction delta is left over and filled with conductivity s0,
two-sided bounds hold instead.
Potential in every region: u = -(A r + B/r^2) cos(theta), applied field = 1.
Conductivities are in S/cm unless a name says otherwise.
"""
import numpy as np
import sympy as sp
from scipy import constants as const


def maxwell(s1, s2, f):
    return s2 + 3*f*s2*(s1 - s2)/(3*s2 + (1 - f)*(s1 - s2))


def layered_sphere(radii, sigmas, host):
    """Solve the boundary conditions; rows of the result are (A, B)."""
    n = len(radii)
    s = list(sigmas) + [host]
    matrix = np.zeros((2*n + 2, 2*n + 2))
    rhs = np.zeros(2*n + 2)
    for k, r in enumerate(radii):
        c = 2*k
        matrix[c, c:c + 4] = [1, r**-3, -1, -r**-3]
        matrix[c + 1, c:c + 4] = [s[k], -2*s[k]*r**-3,
                                  -s[k + 1], 2*s[k + 1]*r**-3]
    matrix[2*n, 1] = 1.0        # no singular term at the centre
    matrix[2*n + 1, 2*n] = 1.0  # unit applied field
    rhs[2*n + 1] = 1.0
    return np.linalg.solve(matrix, rhs).reshape(n + 1, 2)


def equivalent(radii, sigmas, host):
    """Conductivity of the uniform sphere with the same outer dipole."""
    beta = -layered_sphere(radii, sigmas, host)[-1, 1]/radii[-1]**3
    return host*(1 + 2*beta)/(1 - beta)


# ---------------- model parameters ----------------
n_core, n_shell = 3e20, 1e20      # cm^-3
mu_core, mu_shell = 40.0, 15.0    # cm^2/Vs
a_nm, b_nm, film_nm = 40.0, 50.0, 500.0
temperature, field = 300.0, 1.0   # K, V/cm
mass_ratio, eps_r = 0.3, 9.0
q = const.e
s1, s2 = q*n_core*mu_core, q*n_shell*mu_shell
ratio = a_nm/b_nm
f = ratio**3
s_star = maxwell(s1, s2, f)

# ---------------- symbolic boundary-value problem ----------------
S1, S2, H, F = sp.symbols("S1 S2 H F", positive=True)
A1, A2, B2, B3 = sp.symbols("A1 A2 B2 B3")
# outer radius 1, so the core radius cubed is F
sol = sp.solve([A1 - A2 - B2/F, S1*A1 - S2*(A2 - 2*B2/F),
                A2 + B2 - 1 - B3, S2*(A2 - 2*B2) - H*(1 - 2*B3)],
               [A1, A2, B2, B3], dict=True)[0]
S_star = maxwell(S1, S2, F)
assert sp.simplify(sol[B3] + (S_star - H)/(S_star + 2*H)) == 0
assert sp.simplify(sol[A1].subs(H, S_star)
                   - 3*S2/(3*S2 + (1 - F)*(S1 - S2))) == 0
assert sp.simplify(sol[A2] - sol[A1]*(S1 + 2*S2)/(3*S2)) == 0
assert sp.simplify(sol[B2] - F*sol[A1]*(S2 - S1)/(3*S2)) == 0

# ---------------- numerical neutrality and fields ----------------
coef = layered_sphere([ratio, 1.0], [s1, s2], s_star)
dipole_neutral = coef[-1, 1]
dipole_shell_host = layered_sphere([ratio, 1.0], [s1, s2], s2)[-1, 1]
assert abs(dipole_neutral) < 1e-12 and abs(dipole_shell_host) > 0.1
core_field = coef[0, 0]

# ---------------- integral identity by quadrature ----------------
x_gl, w_gl = np.polynomial.legendre.leggauss(40)
identity_left = identity_right = 0.0
mean_field = mean_current = dissipation = largest_shell_field = 0.0
volume = 4*np.pi/3
for (lo, hi), sigma, (A, B) in zip([(0, ratio), (ratio, 1)], [s1, s2], coef):
    r = (lo + (hi - lo)*(x_gl + 1)/2)[:, None]
    c = x_gl[None, :]
    sn = np.sqrt(1 - c**2)
    w = 2*np.pi*r**2*(w_gl*(hi - lo)/2)[:, None]*w_gl[None, :]
    e_r, e_t = (A - 2*B/r**3)*c, -(A + B/r**3)*sn
    e_z, e_rho = e_r*c - e_t*sn, e_r*sn + e_t*c
    z, rho = r*c, r*sn
    # test function phi = sin(1 + 2 z) + z rho^2
    phi_z, phi_rho = 2*np.cos(1 + 2*z) + rho**2, 2*z*rho
    identity_left += np.sum(w*sigma*(e_z*phi_z + e_rho*phi_rho))
    identity_right += s_star*np.sum(w*phi_z)
    mean_field += np.sum(w*e_z)/volume
    mean_current += np.sum(w*sigma*e_z)/volume
    dissipation += np.sum(w*sigma*(e_z**2 + e_rho**2))/volume
    if lo > 0:
        rr = np.linspace(lo, hi, 201)[:, None]
        cc = np.linspace(-1, 1, 201)[None, :]
        size2 = (((A - 2*B/rr**3)*cc)**2
                 + (A + B/rr**3)**2*(1 - cc**2))
        largest_shell_field = np.sqrt(size2.max())
identity_error = abs(identity_left/identity_right - 1)
assert identity_error < 1e-9
assert abs(mean_field - 1) < 1e-9
assert abs(mean_current/s_star - 1) < 1e-9
assert abs(dissipation/s_star - 1) < 1e-9
assert abs(largest_shell_field/(s1*core_field/s2) - 1) < 1e-9

# ---------------- three-dimensional two-size packing ----------------
# One octant of a periodic cube: an eighth of a unit sphere centred at the
# corner (1,1,1) and a whole small sphere touching it and three faces.
N, SUB = 48, 4
M = N*SUB
small = 2 - np.sqrt(3)


def distances(points):
    out = []
    for centre in (1.0, small):
        d = (points - centre)**2
        out.append(np.sqrt(d[:, None, None] + d[None, :, None]
                           + d[None, None, :]))
    return out


def packing(core, shell, rest):
    """Effective conductivity and rms potential disturbance in the gaps."""
    sigma = np.full((M, M, M), float(rest))
    for dist, radius in zip(distances((np.arange(M) + 0.5)/M), (1.0, small)):
        sigma[dist < radius] = shell
        sigma[dist < ratio*radius] = core
    resist = 1/sigma
    links = []
    for axis in range(3):   # series average along a link, parallel across it
        t = np.moveaxis(resist, axis, 0)[2:-2]
        g = 1/t.reshape(N - 1, SUB, M, M).mean(axis=1)
        g = g.reshape(N - 1, N, SUB, N, SUB).mean(axis=(2, 4))
        links.append(np.ascontiguousarray(np.moveaxis(g, 0, axis)))
    ends = [2*(1/resist[part].mean(axis=0)).reshape(N, SUB, N, SUB)
            .mean(axis=(1, 3)) for part in (slice(0, 2), slice(-2, None))]

    def operator(v):
        out = np.zeros_like(v)
        for axis in range(3):
            flux = links[axis]*np.diff(v, axis=axis)
            out -= np.diff(flux, axis=axis, prepend=0, append=0)
        out[0] += ends[0]*v[0]
        out[-1] += ends[1]*v[-1]
        return out

    diagonal = np.zeros((N, N, N))
    for axis in range(3):
        pad = [(0, 0)]*3
        pad[axis] = (1, 1)
        g = np.moveaxis(np.pad(links[axis], pad), axis, 0)
        diagonal += np.moveaxis(g[1:] + g[:-1], 0, axis)
    diagonal[0] += ends[0]
    diagonal[-1] += ends[1]
    rhs = np.zeros((N, N, N))
    rhs[-1] = ends[1]
    centres = (np.arange(N) + 0.5)/N
    affine = np.broadcast_to(centres[:, None, None], (N, N, N))
    u = affine.copy()
    res = rhs - operator(u)
    goal = 1e-7*np.linalg.norm(rhs)
    y = res/diagonal
    p = y.copy()
    ry = np.vdot(res, y)
    for _ in range(2000):
        if np.linalg.norm(res) < goal:
            break
        ap = operator(p)
        alpha = ry/np.vdot(p, ap)
        u += alpha*p
        res -= alpha*ap
        y = res/diagonal
        ry_new = np.vdot(res, y)
        p = y + (ry_new/ry)*p
        ry = ry_new
    assert np.linalg.norm(res) < goal
    big_d, small_d = distances(centres)
    gaps = (big_d > 1) & (small_d > small)
    rms = np.sqrt(np.mean((u - affine)[gaps]**2))
    return np.sum(ends[1]*(1 - u[-1]))/N, rms


def bounds(delta, filler):
    return (1/((1 - delta)/s_star + delta/filler),
            (1 - delta)*s_star + delta*filler)


pack_neutral, rms_neutral = packing(s1, s2, s_star)
pack_swapped, rms_swapped = packing(s2, s1, s_star)
pack_gaps, _ = packing(s1, s2, s2)
gap_fraction = 1 - np.pi/6 - 4*np.pi/3*small**3
gap_low, gap_high = bounds(gap_fraction, s2)
# 2 percent: curved interfaces cut the grid cells, a first-order error
assert abs(pack_neutral/s_star - 1) < 0.02
assert abs(pack_swapped/s_star - 1) > 0.05
assert rms_neutral < 0.2*rms_swapped
assert gap_low < pack_gaps < gap_high

# ---------------- sensitivity, perfect cores, interface resistance --------
step = 1e-3*s1
slope = (equivalent([ratio, 1], [s1 + step, s2], 300.0)
         - equivalent([ratio, 1], [s1 - step, s2], 300.0))/(2*step)
assert abs(slope/(f*core_field**2) - 1) < 1e-4
perfect = s2*(1 + 2*f)/(1 - f)
assert abs(equivalent([ratio, 1], [1e8*s2, s2], 300.0)/perfect - 1) < 1e-6


def core_with_interface(loss):
    """loss = s1 * (interface resistance per area) / (core radius)."""
    return s1/(1 + loss)


for loss in (0.3, 2.0):
    thin = 1e-5
    film_sigma = thin*s1/(loss*ratio)
    direct = equivalent([ratio, ratio + thin, 1], [s1, film_sigma, s2], 300.0)
    # 1e-3: the explicit resistive layer has a small finite thickness
    assert abs(direct/maxwell(core_with_interface(loss), s2, f) - 1) < 1e-3

# ---------------- sizes of neglected effects (SI inside) ----------------
kf_core, kf_shell = [(3*np.pi**2*n*1e6)**(1/3) for n in (n_core, n_shell)]
path_core, path_shell = [const.hbar*k*m*1e-4/q*1e9 for k, m in
                         ((kf_core, mu_core), (kf_shell, mu_shell))]
fermi_shell = (const.hbar*kf_shell)**2/(2*mass_ratio*const.m_e)/q
thermal = const.k*temperature/q
screen_nm = 1e9*np.sqrt(2*const.epsilon_0*eps_r*fermi_shell
                        / (3*n_shell*1e6*q))
sharvin = 2*q**2/const.h*kf_shell**2/(4*np.pi)   # S/m^2
loss_40 = s1*100/(sharvin*a_nm*1e-9)
loss_10 = s1*100/(sharvin*10e-9)
star_40 = maxwell(core_with_interface(loss_40), s2, f)
star_10 = maxwell(core_with_interface(loss_10), s2, f)
star_screen = maxwell(s1, s2, ((a_nm - screen_nm)/b_nm)**3)
left_low, left_high = bounds(0.05, s2)
star_up = maxwell(1.1*s1, s2, f)
sheet = 1/(s_star*film_nm*1e-7)
power = s_star*field**2*film_nm*1e-7             # W/cm^2
glass_mm, glass_k = 0.5, 1.0                     # mm, W/(m K), rough
heating = power*1e4*glass_mm*1e-3/glass_k
drop_mev = largest_shell_field*field*2*b_nm*1e-7*1e3


def change(value):
    return 100*(value/s_star - 1)


print(f"core: density {n_core:.1e} cm^-3, mobility {mu_core:.0f} cm2/Vs")
print(f"shell: density {n_shell:.1e} cm^-3, mobility {mu_shell:.0f} cm2/Vs")
print(f"largest core radius {a_nm:.0f} nm, outer radius {b_nm:.0f} nm")
print(f"film thickness {film_nm:.0f} nm, temperature {temperature:.0f} K")
print(f"applied in-plane field {field:.1f} V/cm")
print(f"assumed mass ratio {mass_ratio:.1f}, relative permittivity {eps_r:.0f}")
print(f"core volume fraction f = {f:.3f}")
print(f"core conductivity = {s1:.1f} S/cm")
print(f"shell conductivity = {s2:.1f} S/cm")
print(f"effective conductivity s_star = {s_star:.1f} S/cm")
print(f"parallel (volume) mean = {f*s1 + (1-f)*s2:.1f} S/cm")
print(f"series (harmonic) mean = {1/(f/s1 + (1-f)/s2):.1f} S/cm")
print(f"limit of perfectly conducting cores = {perfect:.1f} S/cm")
print(f"sheet resistance = {sheet:.1f} ohm per square")
print(f"core field / applied field = {core_field:.4f}")
print(f"largest shell field / applied field = {largest_shell_field:.3f}")
print(f"shell coefficient A2 / applied field = {coef[1, 0]:.4f}")
print(f"shell coefficient B2 / (b^3 applied field) = {coef[1, 1]:.4f}")
print(f"outer dipole B/b^3, host s_star: size below 1e-12")
print(f"outer dipole B/b^3, host = shell material: {dipole_shell_host:.4f}")
print(f"integral identity, relative error = {identity_error:.1e}")
print(f"3D grid: {N} cells per octant edge")
print(f"3D packing, neutral host: {pack_neutral:.1f} S/cm")
print(f"  difference from s_star = {change(pack_neutral):.2f} percent")
print(f"3D packing, core and shell swapped: {pack_swapped:.1f} S/cm")
print(f"rms gap disturbance, neutral = {rms_neutral:.5f} of total drop")
print(f"rms gap disturbance, swapped = {rms_swapped:.5f} of total drop")
print(f"3D packing gap fraction = {gap_fraction:.4f}")
print(f"3D packing, shell material in gaps: {pack_gaps:.1f} S/cm")
print(f"  bounds: {gap_low:.1f} to {gap_high:.1f} S/cm")
print(f"5 percent gaps of shell material: {left_low:.1f} to "
      f"{left_high:.1f} S/cm")
print(f"  change: {change(left_low):.1f} to {change(left_high):.1f} percent")
print(f"slope d s_star / d s1 = {slope:.4f}")
print(f"core conductivity +10 percent: s_star {change(star_up):+.1f} percent")
print(f"mean free path: core {path_core:.2f} nm, shell {path_shell:.2f} nm")
print(f"Sharvin conductance of shell side = {sharvin*1e-4:.2e} S/cm2")
print(f"s1 R/a: {loss_40:.3f} (a = 40 nm), {loss_10:.3f} (a = 10 nm)")
print(f"with that R, a = 40 nm: {star_40:.1f} S/cm, "
      f"{change(star_40):.1f} percent")
print(f"with that R, a = 10 nm: {star_10:.1f} S/cm, "
      f"{change(star_10):.1f} percent")
print(f"shell screening length = {screen_nm:.2f} nm")
print(f"core radius less that length: {star_screen:.1f} S/cm, "
      f"{change(star_screen):.1f} percent")
print(f"shell Fermi energy = {fermi_shell:.3f} eV, kT = {thermal:.4f} eV")
print(f"largest field times sphere diameter = {drop_mev:.4f} mV")
print(f"Joule power = {power:.4f} W/cm2 of film")
print(f"rise across {glass_mm:.1f} mm glass of {glass_k:.0f} W/(m K): "
      f"{heating:.2f} K")
print("done: every assertion held")
```

Printed output:

```
core: density 3.0e+20 cm^-3, mobility 40 cm2/Vs
shell: density 1.0e+20 cm^-3, mobility 15 cm2/Vs
largest core radius 40 nm, outer radius 50 nm
film thickness 500 nm, temperature 300 K
applied in-plane field 1.0 V/cm
assumed mass ratio 0.3, relative permittivity 9
core volume fraction f = 0.512
core conductivity = 1922.6 S/cm
shell conductivity = 240.3 S/cm
effective conductivity s_star = 643.1 S/cm
parallel (volume) mean = 1101.7 S/cm
series (harmonic) mean = 435.4 S/cm
limit of perfectly conducting cores = 996.8 S/cm
sheet resistance = 31.1 ohm per square
core field / applied field = 0.4676
largest shell field / applied field = 3.741
shell coefficient A2 / applied field = 1.5586
shell coefficient B2 / (b^3 applied field) = -0.5586
outer dipole B/b^3, host s_star: size below 1e-12
outer dipole B/b^3, host = shell material: -0.3584
integral identity, relative error = 1.1e-15
3D grid: 48 cells per octant edge
3D packing, neutral host: 645.0 S/cm
  difference from s_star = 0.31 percent
3D packing, core and shell swapped: 795.1 S/cm
rms gap disturbance, neutral = 0.00066 of total drop
rms gap disturbance, swapped = 0.01896 of total drop
3D packing gap fraction = 0.3958
3D packing, shell material in gaps: 443.2 S/cm
  bounds: 386.6 to 483.7 S/cm
5 percent gaps of shell material: 593.4 to 622.9 S/cm
  change: -7.7 to -3.1 percent
slope d s_star / d s1 = 0.1119
core conductivity +10 percent: s_star +3.2 percent
mean free path: core 5.45 nm, shell 1.42 nm
Sharvin conductance of shell side = 1.27e+09 S/cm2
s1 R/a: 0.378 (a = 40 nm), 1.512 (a = 10 nm)
with that R, a = 40 nm: 572.2 S/cm, -11.0 percent
with that R, a = 10 nm: 438.6 S/cm, -31.8 percent
shell screening length = 0.93 nm
core radius less that length: 601.8 S/cm, -6.4 percent
shell Fermi energy = 0.262 eV, kT = 0.0259 eV
largest field times sphere diameter = 0.0374 mV
Joule power = 0.0322 W/cm2 of film
rise across 0.5 mm glass of 1 W/(m K): 0.16 K
done: every assertion held
```
